# Weibull Breakdown Fits with Censored Lifetimes and Profile-Likelihood Limits: a numerical check

```python
"""Weibull fit to right-censored breakdown times.
Survival is exp[-(t/scale)**shape]. With r failures, the claim under test is
  scale(shape) = [sum_all t**shape / r]**(1/shape),
  1/shape + mean_fail(ln t) - sum_all(t**shape ln t)/sum_all(t**shape) = 0,
and profile-likelihood limits follow from a drop of chi2(0.95, 1)/2.
times: recorded times in s; failed: True for breakdown, False for censoring.
hazard = -ln(1-p) labels the quantile with failure probability p.
"""
import numpy as np
from scipy import constants, optimize, stats

CRITICAL = stats.chi2.ppf(0.95, 1)
NORMAL = stats.norm.ppf(0.975)


def log_likelihood(shape, scale, times, failed):
    """Definition: log density for failures, log survival for the others."""
    b = np.asarray(shape, float)[..., None]
    s = np.asarray(scale, float)[..., None]
    density = stats.weibull_min.logpdf(times, b, scale=s)
    survival = stats.weibull_min.logsf(times, b, scale=s)
    return np.where(failed, density, survival).sum(axis=-1)


def weighted_logs(shape, times):
    """Log sum, mean and variance of ln(t/t_max), weights (t/t_max)**shape."""
    x = np.log(times / times.max())
    w = np.exp(shape * x)
    total = w.sum()
    mean = (w * x).sum() / total
    return np.log(total), mean, (w * (x - mean)**2).sum() / total


def score_and_slope(shape, times, failed):
    _, mean, variance = weighted_logs(shape, times)
    fail_mean = np.log(times[failed] / times.max()).mean()
    return 1 / shape + fail_mean - mean, -1 / shape**2 - variance


def scale_at(shape, times, failed):
    log_total = weighted_logs(shape, times)[0]
    return times.max() * np.exp((log_total - np.log(failed.sum())) / shape)


def fit(times, failed):
    """Safeguarded Newton solution; returns shape, scale, iterates."""
    if not failed.any() or np.all(times[failed] == times.max()):
        raise ValueError("no finite maximum: no failure before largest time")
    low = -1 / np.log(times[failed] / times.max()).mean()
    high = 2 * low
    while score_and_slope(high, times, failed)[0] > 0:
        high *= 2
    shape, trace = low, [low]
    for _ in range(100):
        score, slope = score_and_slope(shape, times, failed)
        step = -score / slope
        if abs(step) < 1e-11 * shape:
            return shape, scale_at(shape, times, failed), trace
        if score > 0:
            low = shape
        else:
            high = shape
        trial = shape + step
        shape = trial if low < trial < high else (low + high) / 2
        trace.append(shape)
    raise RuntimeError("shape iteration did not converge")


def shape_profile(shape, times, failed):
    r = failed.sum()
    log_scale = np.log(scale_at(shape, times, failed))
    return (r * np.log(shape) - r * shape * log_scale
            + (shape - 1) * np.log(times[failed]).sum() - r)


def quantile_profile(log_q, hazard, times, failed):
    """Maximum log likelihood at a fixed quantile exp(log_q)."""
    y, r = np.log(times) - log_q, failed.sum()
    y_fail = y[failed].sum()

    def score(b):
        return r / b + y_fail - hazard * (np.exp(b * y) * y).sum()

    high = 0.1
    while score(high) > 0:
        high *= 2
    b = optimize.brentq(score, 1e-3, high)
    return (r * np.log(b * hazard) + b * y_fail
            - hazard * np.exp(b * y).sum() - np.log(times[failed]).sum())


def confidence_limits(deviance, centre):
    result = []
    for sign in (-1, 1):
        edge = centre + sign * 0.05
        while deviance(edge) < CRITICAL:
            edge += sign * 0.05
        result.append(optimize.brentq(lambda v: deviance(v) - CRITICAL,
                                      *sorted((centre, edge))))
    return np.array(result)


def direct_fit(times, failed):
    """Independent two-parameter maximization of the definition."""
    result = optimize.minimize(
        lambda v: -float(log_likelihood(np.exp(v[0]), np.exp(v[1]),
                                        times, failed)),
        [0.0, np.log(times.mean())], method="Nelder-Mead",
        options={"xatol": 1e-8, "fatol": 1e-11, "maxiter": 2000})
    return np.exp(result.x)


# Synthetic experiment: rough, assumed regime of TiO2 memory-cell forming.
true_shape, true_scale = 1.5, 100.0
watch = np.where(np.arange(30) < 24, 100.0, 40.0)
reading = 0.1
life = true_scale * np.random.default_rng(11).weibull(true_shape, watch.size)
failed = life <= watch
times = np.where(failed, np.round(np.ceil(life / reading) * reading, 1), watch)
r = int(failed.sum())
shape, scale, trace = fit(times, failed)
best = float(log_likelihood(shape, scale, times, failed))
hazard = -np.log1p(-0.01)
log_q = np.log(scale) + np.log(hazard) / shape

# Direct maximization, including the smallest permissible data set.
assert np.allclose(direct_fit(times, failed), [shape, scale], rtol=1e-5)
tiny_times, tiny_failed = np.array([3.0, 5.0]), np.array([True, False])
assert np.allclose(direct_fit(tiny_times, tiny_failed),
                   fit(tiny_times, tiny_failed)[:2], rtol=1e-4)

# With failures only at the largest time the likelihood is unbounded.
bad_times, bad_failed = np.array([5.0, 5.0, 3.0]), np.array([True, True, False])
values = log_likelihood(np.array([10., 100., 1000.]), np.full(3, 5.0),
                        bad_times, bad_failed)
assert np.all(np.diff(values) > 4)
try:
    fit(bad_times, bad_failed)
    rejected = False
except ValueError:
    rejected = True
assert rejected

# Numerical elimination of the scale, and derivatives of the profile.
for b in (0.7, 1.5, 3.0):
    numeric = optimize.minimize_scalar(
        lambda u: -float(log_likelihood(b, np.exp(u), times, failed)),
        bounds=(0, 12), method="bounded", options={"xatol": 1e-9})
    assert abs(-numeric.fun - shape_profile(b, times, failed)) < 1e-6
    assert abs(numeric.x - np.log(scale_at(b, times, failed))) < 1e-5
    h = 1e-3
    p_minus, p_mid, p_plus = [shape_profile(v, times, failed)
                              for v in (b - h, b, b + h)]
    score, slope = score_and_slope(b, times, failed)
    assert abs((p_plus - p_minus) / (2 * h) - r * score) < 1e-3
    assert abs((p_plus - 2 * p_mid + p_minus) / h**2 / (r * slope) - 1) < 1e-3


def shape_deviance(log_shape):
    return 2 * (best - shape_profile(np.exp(log_shape), times, failed))


def quantile_deviance(value, a):
    return 2 * (best - quantile_profile(value, a, times, failed))


shape_ci = np.exp(confidence_limits(shape_deviance, np.log(shape)))
scale_ci = np.exp(confidence_limits(
    lambda v: quantile_deviance(v, 1.0), np.log(scale)))
q_ci = np.exp(confidence_limits(
    lambda v: quantile_deviance(v, hazard), log_q))

# Trace the two-dimensional likelihood region from its definition.
angle = np.linspace(0, 2 * np.pi, 1440, endpoint=False)
inside, outside = np.zeros(angle.size), np.full(angle.size, 3.0)
with np.errstate(all="ignore"):
    for _ in range(45):
        radius = (inside + outside) / 2
        b = shape + radius * np.cos(angle)
        safe_b = np.where(b > 0, b, 1.0)
        s = scale * np.exp(radius * np.sin(angle) / safe_b)
        accept = (b > 0) & (log_likelihood(safe_b, s, times, failed)
                            > best - CRITICAL / 2)
        inside = np.where(accept, radius, inside)
        outside = np.where(accept, outside, radius)
assert inside.max() < 2.9
edge_b = shape + inside * np.cos(angle)
edge_log_scale = np.log(scale) + inside * np.sin(angle) / edge_b
edge_log_q = edge_log_scale + np.log(hazard) / edge_b
for edge, interval in ((np.log(edge_b), shape_ci), (edge_log_scale, scale_ci),
                       (edge_log_q, q_ci)):
    assert np.allclose([edge.min(), edge.max()], np.log(interval), atol=2e-3)

# Normal approximation from the full Hessian and from profile curvature.
h = 1e-3


def local(db, dl):
    return float(log_likelihood(shape + db, scale * np.exp(dl), times, failed))


h_bb = (local(h, 0) - 2 * local(0, 0) + local(-h, 0)) / h**2
h_ll = (local(0, h) - 2 * local(0, 0) + local(0, -h)) / h**2
h_bl = (local(h, h) - local(h, -h) - local(-h, h) + local(-h, -h)) / (4*h*h)
covariance = np.linalg.inv(-np.array([[h_bb, h_bl], [h_bl, h_ll]]))
shape_se = (-r * score_and_slope(shape, times, failed)[1])**-0.5
assert abs(covariance[0, 0]**0.5 / shape_se - 1) < 1e-3
gradient = np.array([-np.log(hazard) / shape**2, 1.0])
log_q_se = np.sqrt(gradient @ covariance @ gradient)
h = 0.01
curvature_se = h * np.sqrt(2 / (quantile_deviance(log_q + h, hazard)
                               + quantile_deviance(log_q - h, hazard)))
assert abs(curvature_se / log_q_se - 1) < 5e-3


def bisect_rows(score, rows):
    low, high = np.full(rows, 0.02), np.full(rows, 30.0)
    for _ in range(36):
        middle = (low + high) / 2
        positive = score(middle) > 0
        low = np.where(positive, middle, low)
        high = np.where(positive, high, middle)
    return (low + high) / 2


def simulate(copies, samples, seed):
    """Repeat the censored experiment and evaluate deviances at the truth."""
    limits = np.tile(watch, copies)
    lives = true_scale * np.random.default_rng(seed).weibull(
        true_shape, (samples, limits.size))
    broke = lives <= limits
    x = np.log(np.minimum(lives, limits) / true_scale)
    count, fail_sum = broke.sum(axis=1), (x * broke).sum(axis=1)
    assert count.min() > 1

    def free_score(b):
        w = np.exp(b[:, None] * x)
        return 1 / b + fail_sum / count - (w * x).sum(1) / w.sum(1)

    b = bisect_rows(free_score, samples)

    def profile(v):
        total = np.exp(v[:, None] * x).sum(axis=1)
        return count * (np.log(v) - np.log(total / count) - 1) + v * fail_sum

    maximum = profile(b)
    d_shape = 2 * (maximum - profile(np.full(samples, true_shape)))
    y = x - np.log(hazard) / true_shape
    y_fail = (y * broke).sum(axis=1)

    def fixed_score(v):
        return count / v + y_fail - hazard * (np.exp(v[:, None]*y)*y).sum(1)

    v = bisect_rows(fixed_score, samples)
    fixed = (count * np.log(v * hazard) + v * y_fail
             - hazard * np.exp(v[:, None] * y).sum(axis=1))
    d_q = 2 * (maximum - fixed)
    w = np.exp(b[:, None] * x)
    w /= w.sum(axis=1)[:, None]
    mean = (w * x).sum(axis=1)
    variance = (w * (x - mean[:, None])**2).sum(axis=1)
    se = (count * (1 / b**2 + variance))**-0.5
    normal_cover = np.mean(abs(b - true_shape) <= NORMAL * se)
    return b, d_shape, d_q, normal_cover


small_b, small_ds, small_dq, small_normal = simulate(1, 20000, 21)
_, large_ds, large_dq, _ = simulate(10, 4000, 22)
small_cover = [np.mean(d <= CRITICAL) for d in (small_ds, small_dq)]
large_cover = [np.mean(d <= CRITICAL) for d in (large_ds, large_dq)]
assert all(0.91 < c < 0.97 for c in small_cover)
assert all(abs(c - 0.95) < 0.015 for c in large_cover)


def censor_population(lives):
    all_lives = np.concatenate((np.tile(lives, 4), lives))
    limits = np.concatenate((np.full(4 * lives.size, 100.0),
                             np.full(lives.size, 40.0)))
    return np.minimum(all_lives, limits), all_lives <= limits


def dense_lives(number):
    u = (np.arange(number) + 0.5) / number
    return true_scale * (-np.log1p(-u))**(1 / true_shape)


def population_summary(lives):
    b, s, _ = fit(*censor_population(lives))
    return b, s, s * hazard**(1 / b), np.quantile(lives, 0.01)


ideal = dense_lives(50000)
ideal_fit = population_summary(ideal)
assert np.allclose(ideal_fit[:2], [true_shape, true_scale], rtol=2e-3)
pop_times, pop_failed = censor_population(ideal)
dropped = fit(pop_times[pop_failed], np.ones(pop_failed.sum(), bool))
called_failed = fit(pop_times, np.ones(pop_times.size, bool))
assert dropped[0] > true_shape and called_failed[0] > true_shape
assert dropped[1] < true_scale and called_failed[1] < true_scale

# Rough assumed inputs for neglected cell-to-cell differences.
thickness, voltage, temperature = 10.0, 2.0, 358.0       # nm, V, K
field = voltage / thickness * 10                        # MV/cm
field_factor, thickness_spread = 15.0, 0.01             # cm/MV, fraction
activation, temperature_spread = 0.7, 1.0               # eV, K
leakage, thermal_resistance, leakage_spread = 10e-6, 1e5, 0.3  # A, K/W, 1
boltzmann = constants.k / constants.e
per_kelvin = activation / (boltzmann * temperature**2)
heating = leakage * voltage * thermal_resistance
sigma_thickness = field_factor * field * thickness_spread
sigma_temperature = per_kelvin * temperature_spread
sigma_heating = per_kelvin * heating * leakage_spread
sigma = np.sqrt(sigma_thickness**2 + sigma_temperature**2 + sigma_heating**2)
z = stats.norm.ppf((np.arange(100) + 0.5) / 100)
spread_fit = population_summary(
    (np.exp(sigma * z)[:, None] * dense_lives(2000)).ravel())
reading_fit = population_summary(
    np.round(np.ceil(ideal / reading) * reading, 1))
weak_fit = population_summary(np.concatenate(
    (dense_lives(49000), dense_lives(1000) / 100)))
assert spread_fit[0] < true_shape and weak_fit[0] < true_shape
assert weak_fit[2] > weak_fit[3]

print(f"Generating shape {true_shape:.2f}; scale {true_scale:.1f} s")
print(f"Cells {times.size}; failures {r}; censored {times.size-r}")
for limit in (100.0, 40.0):
    group = watch == limit
    print(f"Watch limit {limit:.0f} s: cells {group.sum()}, "
          f"failures {(failed & group).sum()}; failure times (s):")
    ordered = np.sort(times[failed & group])
    for start in range(0, ordered.size, 10):
        print("  " + " ".join(f"{v:.1f}" for v in ordered[start:start+10]))
print("Shape iterates: " + " ".join(f"{v:.6f}" for v in trace))
fail_log = np.log(times[failed]).mean()
weighted_log = weighted_logs(shape, times)[1] + np.log(times.max())
print(f"Mean ln(t/s), failures {fail_log:.6f}; weighted all {weighted_log:.6f}")
print(f"Inverse fitted shape {1/shape:.6f}")
print(f"Chi-square 95% threshold {CRITICAL:.4f}")
print(f"Maximum log likelihood (times in s) {best:.5f}")
print(f"Shape {shape:.4f}; 95% profile {shape_ci[0]:.4f} to {shape_ci[1]:.4f}")
print(f"Scale {scale:.2f} s; 95% profile {scale_ci[0]:.2f} to "
      f"{scale_ci[1]:.2f} s")
print(f"1% lifetime {np.exp(log_q):.3f} s; 95% profile {q_ci[0]:.3f} to "
      f"{q_ci[1]:.3f} s")
for b in (shape_ci[0], shape, shape_ci[1]):
    print(f"At shape {b:.4f}: eliminated scale "
          f"{scale_at(b, times, failed):.2f} s; deviance "
          f"{abs(shape_deviance(np.log(b))):.4f}")
print(f"Shape standard error {shape_se:.4f}; normal 95% limits "
      f"{shape-NORMAL*shape_se:.4f} to {shape+NORMAL*shape_se:.4f}")
q = np.exp(log_q)
print(f"1% lifetime normal 95% limits {q*(1-NORMAL*log_q_se):.3f} to "
      f"{q*(1+NORMAL*log_q_se):.3f} s")
print(f"Simulated experiments: {small_ds.size} with 30 cells; "
      f"{large_ds.size} with 300 cells")
print(f"30-cell profile coverage: shape {100*small_cover[0]:.2f}%; "
      f"1% lifetime {100*small_cover[1]:.2f}%")
print(f"300-cell profile coverage: shape {100*large_cover[0]:.2f}%; "
      f"1% lifetime {100*large_cover[1]:.2f}%")
print(f"30-cell normal-interval shape coverage {100*small_normal:.2f}%")
print(f"30-cell mean fitted shape / true shape {small_b.mean()/true_shape:.4f}")
print(f"30-cell simulated 95% deviance: shape {np.quantile(small_ds,.95):.3f}; "
      f"1% lifetime {np.quantile(small_dq,.95):.3f}")
print(f"Dense population, correct fit: shape {ideal_fit[0]:.4f}; "
      f"scale {ideal_fit[1]:.2f} s")
print(f"Censored cells discarded: shape {dropped[0]:.4f}; "
      f"scale {dropped[1]:.2f} s")
print(f"Censored cells called failures: shape {called_failed[0]:.4f}; "
      f"scale {called_failed[1]:.2f} s")
print(f"Rough TiO2 case: {thickness:.0f} nm, {voltage:.1f} V, "
      f"{field:.1f} MV/cm, {temperature:.0f} K")
print(f"Assumed field factor {field_factor:.0f} cm/MV; activation "
      f"{activation:.1f} eV")
print(f"Assumed spreads: thickness {100*thickness_spread:.0f}%; temperature "
      f"{temperature_spread:.0f} K; leakage {100*leakage_spread:.0f}%")
print(f"Assumed leakage {leakage*1e6:.0f} uA; thermal resistance "
      f"{thermal_resistance:.0f} K/W; heating {heating:.2f} K")
print(f"Log-life spreads: thickness {sigma_thickness:.4f}; temperature "
      f"{sigma_temperature:.4f}; heating {sigma_heating:.4f}; all {sigma:.4f}")
print(f"Common lifetime factor from heating {np.exp(-per_kelvin*heating):.4f}")
for name, result in (("Cell spread", spread_fit),
                     (f"Reading every {reading:.1f} s", reading_fit),
                     ("2% weak cells, scale/100", weak_fit)):
    print(f"{name}: fitted shape {result[0]:.4f}, scale {result[1]:.2f} s; "
          f"1% life fitted {result[2]:.3f}, actual {result[3]:.3f} s")
print("PASS")
```

Running it gives:

```
Generating shape 1.50; scale 100.0 s
Cells 30; failures 16; censored 14
Watch limit 100 s: cells 24, failures 15; failure times (s):
  12.9 17.3 23.9 25.7 32.9 37.5 44.1 49.3 65.4 66.2
  67.6 74.5 79.2 87.3 94.2
Watch limit 40 s: cells 6, failures 1; failure times (s):
  11.2
Shape iterates: 1.114831 1.418390 1.507797 1.513060 1.513076 1.513076
Mean ln(t/s), failures 3.708173; weighted all 4.369079
Inverse fitted shape 0.660905
Chi-square 95% threshold 3.8415
Maximum log likelihood (times in s) -90.79119
Shape 1.5131; 95% profile 0.9498 to 2.2382
Scale 101.54 s; 95% profile 75.22 to 159.08 s
1% lifetime 4.856 s; 95% profile 0.903 to 12.602 s
At shape 0.9498: eliminated scale 121.23 s; deviance 3.8415
At shape 1.5131: eliminated scale 101.54 s; deviance 0.0000
At shape 2.2382: eliminated scale 94.96 s; deviance 3.8415
Shape standard error 0.3276; normal 95% limits 0.8710 to 2.1551
1% lifetime normal 95% limits -1.102 to 10.814 s
Simulated experiments: 20000 with 30 cells; 4000 with 300 cells
30-cell profile coverage: shape 94.87%; 1% lifetime 94.80%
300-cell profile coverage: shape 94.53%; 1% lifetime 94.70%
30-cell normal-interval shape coverage 95.42%
30-cell mean fitted shape / true shape 1.0565
30-cell simulated 95% deviance: shape 3.886; 1% lifetime 3.915
Dense population, correct fit: shape 1.5000; scale 100.00 s
Censored cells discarded: shape 1.9028; scale 56.24 s
Censored cells called failures: shape 2.1106; scale 71.14 s
Rough TiO2 case: 10 nm, 2.0 V, 2.0 MV/cm, 358 K
Assumed field factor 15 cm/MV; activation 0.7 eV
Assumed spreads: thickness 1%; temperature 1 K; leakage 30%
Assumed leakage 10 uA; thermal resistance 100000 K/W; heating 2.00 K
Log-life spreads: thickness 0.3000; temperature 0.0634; heating 0.0380; all 0.3090
Common lifetime factor from heating 0.8809
Cell spread: fitted shape 1.4350, scale 99.83 s; 1% life fitted 4.046, actual 4.344 s
Reading every 0.1 s: fitted shape 1.5032, scale 99.98 s; 1% life fitted 4.687, actual 4.700 s
2% weak cells, scale/100: fitted shape 1.2837, scale 101.45 s; 1% life fitted 2.818, actual 0.738 s
PASS
```
